# How many random deposition cycles cover a substrate?: a program that tests the result

```python
"""
Result under test: if every surface column is hit with probability p per cycle,
independently from cycle to cycle, the expected exposed fraction after n cycles
is (1-p)**n. For p = 0.2 it first drops below 0.01 at n = 21.
Symbols: p = hit probability, p_bare = hit probability on bare substrate,
limit = allowed exposed fraction, height = number of layers in a column.
LiF lengths are rough values; one column holds one formula unit per layer.
"""
import math
import numpy as np
from scipy.stats import binom

rng = np.random.default_rng(20240)
p = 0.2
limit = 0.01
p_bare = 0.1
lattice_nm = 0.40
layer_nm = lattice_nm / 2
column_area_nm2 = lattice_nm**2 / 2
patch_side_nm = 10.0
patch_columns = round(patch_side_nm**2 / column_area_nm2)


def cycles_needed(probability):
    """Smallest integer n with (1-probability)**n strictly below limit."""
    return math.floor(math.log(limit) / math.log(1 - probability)) + 1


def height_evolution(bare_probability, covered_probability, cycles):
    """Exact evolution of the height distribution, one cycle at a time."""
    distribution = np.zeros(cycles + 1)
    distribution[0] = 1.0
    hit = np.full(cycles + 1, covered_probability)
    hit[0] = bare_probability
    levels = np.arange(cycles + 1)
    bare, mean = [1.0], [0.0]
    for _ in range(cycles):
        moved = distribution * hit
        distribution = distribution - moved
        distribution[1:] += moved[:-1]
        bare.append(distribution[0])
        mean.append(float(levels @ distribution))
    return np.array(bare), np.array(mean)


n_close = cycles_needed(p)
exposed_before = (1 - p)**(n_close - 1)
exposed_close = (1 - p)**n_close

# Direct simulation of a large surface.
columns = 800 * patch_columns
heights = np.zeros(columns, dtype=np.int16)
simulated = [1.0]
for _ in range(n_close):
    heights += rng.random(columns) < p
    simulated.append(float(np.mean(heights == 0)))
simulated = np.array(simulated)
for n in range(1, n_close + 1):
    expected = (1 - p)**n
    sigma = math.sqrt(expected * (1 - expected) / columns)
    assert abs(simulated[n] - expected) < 6 * sigma
simulated_close = int(np.argmax(simulated < limit))
assert simulated_close == n_close == 21

mean_layers = n_close * p
rms_layers = math.sqrt(n_close * p * (1 - p))
one_layer = n_close * p * (1 - p)**(n_close - 1)
assert abs(heights.mean() - mean_layers) < 6 * rms_layers / math.sqrt(columns)
assert abs(heights.std() - rms_layers) < 0.01
assert abs(np.mean(heights == 1) - one_layer) < 6 * math.sqrt(one_layer / columns)

# Strong exclusion: exactly one hit in each group of five columns per cycle.
groups = columns // 5
bare_groups = np.ones((groups, 5), dtype=bool)
for _ in range(n_close):
    bare_groups[np.arange(groups), rng.integers(0, 5, groups)] = False
exclusion_exposed = float(bare_groups.mean())
assert abs(exclusion_exposed - exposed_close) < 6 * math.sqrt(exposed_close / columns)

# Range of hit probability that keeps the same integer answer.
p_low = 1 - limit**(1 / n_close)
p_high = 1 - limit**(1 / (n_close - 1))


def count_by_multiplication(probability):
    remaining, count = 1.0, 0
    while remaining >= limit:
        remaining *= 1 - probability
        count += 1
    return count


assert count_by_multiplication(p_low + 1e-6) == n_close
assert count_by_multiplication(p_low - 1e-6) == n_close + 1
assert count_by_multiplication(p_high - 1e-6) == n_close
assert count_by_multiplication(p_high + 1e-6) == n_close - 1

# Finite patch: exposed count must be strictly below limit * patch_columns.
largest_allowed = math.ceil(limit * patch_columns) - 1
patch_success = float(binom.cdf(largest_allowed, patch_columns, exposed_close))
patch_counts = (heights == 0).reshape(-1, patch_columns).sum(axis=1)
patch_simulated = float(np.mean(patch_counts < limit * patch_columns))
patch_error = math.sqrt(patch_success * (1 - patch_success) / len(patch_counts))
assert abs(patch_simulated - patch_success) < 5 * patch_error
patch_sigma = math.sqrt(exposed_close * (1 - exposed_close) / patch_columns)
n_patch = n_close
while binom.cdf(largest_allowed, patch_columns, (1 - p)**n_patch) < 0.99:
    n_patch += 1

# Inhibited first layer, checked against the evolving height distribution.
long_run = 400
bare, mean = height_evolution(p_bare, p, long_run)
n_axis = np.arange(long_run + 1)
mean_formula = p * n_axis - (p - p_bare) * (1 - (1 - p_bare)**n_axis) / p_bare
assert np.allclose(mean, mean_formula, atol=1e-9)
n_inhibited = cycles_needed(p_bare)
assert int(np.argmax(bare < limit)) == n_inhibited
delay = 1 / p_bare - 1 / p
late_slope = (mean[-1] - mean[-101]) / 100
delay_extrapolated = long_run - mean[-1] / late_slope
assert abs(delay_extrapolated - delay) < 1e-6
uniform_mean = height_evolution(p, p, long_run)[1]
uniform_slope = (uniform_mean[-1] - uniform_mean[-101]) / 100
uniform_delay = long_run - uniform_mean[-1] / uniform_slope
assert abs(uniform_delay) < 1e-6

# Unrestricted arrivals: several particles may hit one column in one cycle.
n_arrivals = math.floor(-math.log(limit) / p) + 1
empty = np.ones(columns, dtype=bool)
for _ in range(n_arrivals):
    empty[rng.integers(0, columns, round(p * columns))] = False
arrival_exposed = math.exp(-p * n_arrivals)
assert abs(empty.mean() - arrival_exposed) < 6 * math.sqrt(arrival_exposed / columns)

# Relaxation: each unit moves to the lowest of its column and four neighbours.
side = 150
surface = [[0] * side for _ in range(side)]
relaxed_exposed = [1.0]
directions = [(1, 0), (-1, 0), (0, 1), (0, -1)]
while relaxed_exposed[-1] >= limit and len(relaxed_exposed) <= n_close:
    hits = np.argwhere(rng.random((side, side)) < p)
    rng.shuffle(hits)
    turns = rng.integers(0, 4, len(hits))
    for (row, col), turn in zip(hits.tolist(), turns.tolist()):
        best_row, best_col = row, col
        for step in range(4):
            dr, dc = directions[(turn + step) % 4]
            r, c = (row + dr) % side, (col + dc) % side
            if surface[r][c] < surface[best_row][best_col]:
                best_row, best_col = r, c
        surface[best_row][best_col] += 1
    relaxed_exposed.append(sum(line.count(0) for line in surface) / side**2)
n_relaxed = len(relaxed_exposed) - 1
assert relaxed_exposed[-1] < limit and n_relaxed < n_close

print(f"Hit probability per cycle: {p:.2f}")
print(f"Allowed exposed fraction: {100*limit:.2f} percent")
print(f"Real-valued threshold: {math.log(limit)/math.log(1-p):.3f} cycles")
print(f"Required whole number: {n_close} cycles")
print(f"Exposed one cycle earlier: {100*exposed_before:.3f} percent")
print(f"Exposed at closure: {100*exposed_close:.3f} percent")
print(f"Simulated surface: {columns} columns")
print(f"Simulated closure: {simulated_close} cycles")
print(f"Simulated exposed at closure: {100*simulated[-1]:.3f} percent")
print(f"Exposed with exclusion in groups: {100*exclusion_exposed:.3f} percent")
print(f"Same answer for p above: {p_low:.4f}")
print(f"Same answer for p up to: {p_high:.4f}")
print(f"Mean wait for first hit: {1/p:.1f} cycles")
print(f"LiF lattice constant, rough: {lattice_nm:.2f} nm")
print(f"Layer height: {layer_nm:.2f} nm")
print(f"Column area: {column_area_nm2:.3f} nm2")
print(f"Mean growth per cycle: {p*layer_nm:.3f} nm")
print(f"Mean height at closure: {mean_layers:.2f} layers")
print(f"Mean thickness at closure: {mean_layers*layer_nm:.3f} nm")
print(f"Rms roughness at closure: {rms_layers:.3f} layers")
print(f"Rms roughness at closure: {rms_layers*layer_nm:.3f} nm")
print(f"Columns only one layer thick: {100*one_layer:.2f} percent")
print(f"Exposed site density: {exposed_close/(column_area_nm2*1e-14):.3e} cm^-2")
print(f"Delay in amount, uniform p: {abs(uniform_delay):.3f} cycles")
print(f"Patch side: {patch_side_nm:.1f} nm")
print(f"Columns in patch: {patch_columns}")
print(f"Largest allowed exposed count in patch: {largest_allowed}")
print(f"Patch spread of exposed fraction: {100*patch_sigma:.3f} percentage points")
print(f"Patch success at closure, formula: {100*patch_success:.1f} percent")
print(f"Patch success at closure, simulated: {100*patch_simulated:.1f} percent")
print(f"For 99 percent patch success: {n_patch} cycles")
print(f"Inhibited bare-surface probability: {p_bare:.2f}")
print(f"Inhibited surface closure: {n_inhibited} cycles")
print(f"Inhibited exposed at closure: {100*bare[n_inhibited]:.3f} percent")
print(f"Inhibited thickness at closure: {mean[n_inhibited]*layer_nm:.3f} nm")
print(f"Inhibited delay in amount: {delay_extrapolated:.2f} cycles")
print(f"Unrestricted arrivals closure: {n_arrivals} cycles")
print(f"Unrestricted exposed at closure: {100*arrival_exposed:.3f} percent")
print(f"Relaxed surface size: {side**2} columns")
print(f"Relaxed surface closure, this run: {n_relaxed} cycles")
print(f"Relaxed exposed one cycle earlier: {100*relaxed_exposed[-2]:.3f} percent")
print(f"Relaxed exposed at closure: {100*relaxed_exposed[-1]:.3f} percent")
print("all assertions hold")
```

Running it gives:

```
Hit probability per cycle: 0.20
Allowed exposed fraction: 1.00 percent
Real-valued threshold: 20.638 cycles
Required whole number: 21 cycles
Exposed one cycle earlier: 1.153 percent
Exposed at closure: 0.922 percent
Simulated surface: 1000000 columns
Simulated closure: 21 cycles
Simulated exposed at closure: 0.929 percent
Exposed with exclusion in groups: 0.916 percent
Same answer for p above: 0.1969
Same answer for p up to: 0.2057
Mean wait for first hit: 5.0 cycles
LiF lattice constant, rough: 0.40 nm
Layer height: 0.20 nm
Column area: 0.080 nm2
Mean growth per cycle: 0.040 nm
Mean height at closure: 4.20 layers
Mean thickness at closure: 0.840 nm
Rms roughness at closure: 1.833 layers
Rms roughness at closure: 0.367 nm
Columns only one layer thick: 4.84 percent
Exposed site density: 1.153e+13 cm^-2
Delay in amount, uniform p: 0.000 cycles
Patch side: 10.0 nm
Columns in patch: 1250
Largest allowed exposed count in patch: 12
Patch spread of exposed fraction: 0.270 percentage points
Patch success at closure, formula: 63.0 percent
Patch success at closure, simulated: 62.4 percent
For 99 percent patch success: 24 cycles
Inhibited bare-surface probability: 0.10
Inhibited surface closure: 44 cycles
Inhibited exposed at closure: 0.970 percent
Inhibited thickness at closure: 1.562 nm
Inhibited delay in amount: 5.00 cycles
Unrestricted arrivals closure: 24 cycles
Unrestricted exposed at closure: 0.823 percent
Relaxed surface size: 22500 columns
Relaxed surface closure, this run: 8 cycles
Relaxed exposed one cycle earlier: 2.271 percent
Relaxed exposed at closure: 0.809 percent
all assertions hold
```
